# Linear heat capacity of a glass from uniformly distributed two-level systems, part 1

(Sections cited here and not found follow in the second part.)

## First half: the linear law

### A few defects that outweigh the lattice

Take a glass with the mass density and sound speeds of vitreous silica, at 0.1 K, and suppose that it contains a sparse population of two-level systems. Only 3.9 of them per million SiO\(_2\) units have a level splitting below \(10\,k_BT\), and these supply more than 99 % of the heat capacity of the whole population. In the model worked out here that heat capacity is nevertheless 0.196 μJ/(cm³ K), while the sound waves of the whole solid give 0.0017 μJ/(cm³ K). About four two-level systems per million units hold about 115 times as much heat capacity as the lattice vibrations.

Two facts account for this. The number of two-level systems that can respond at temperature \(T\) falls only in proportion to \(T\), whereas the heat capacity of sound waves falls as \(T^3\). Each responding system also contributes a fair fraction of \(k_B\). The first half of these notes turns this into the law

\[
C=\frac{\pi^2}{6}\,n_0k_B^2T ,
\]

and the second half asks how far a glass departs from it.

### What is assumed

A two-level system, abbreviated TLS, is a local degree of freedom with two quantum states that matter at low temperature. The usual picture in a glass is an atom or a small group of atoms with two nearly equivalent positions. Let \(E\ge 0\) be the splitting between the two levels. The assumptions are these.

1. The levels are nondegenerate, and \(E\) does not depend on temperature.
2. The TLS are independent of each other.
3. The number of TLS per unit volume with splitting between \(E\) and \(E+dE\) is \(n_0\,dE\), with \(n_0\) constant from \(E=0\) up to a top value \(E_{\max}\gg k_BT\).
4. Every TLS reaches thermal equilibrium during the measurement.

The unit of \(n_0\) is one over energy times volume, and \(C\) is a heat capacity per volume. The density counts positive splittings. This convention fixes a factor of two. Suppose that a density \(p\) is quoted instead per unit of a signed energy difference \(\Delta\) between the two positions, with both signs allowed and \(E=|\Delta|\). Then \(+E\) and \(-E\) both contribute at splitting \(E\), so \(n_0=2p\), and the same heat capacity reads \((\pi^2/3)\,p\,k_B^2T\).

### One two-level system

Let \(\Delta\) be the energy difference between the two positions and \(\Delta_0\) the tunnelling energy that mixes them. In the basis of the two positions

\[
H=\tfrac12\left(\Delta\,\sigma_z+\Delta_0\,\sigma_x\right)
=\frac12\begin{pmatrix}\Delta&\Delta_0\\ \Delta_0&-\Delta\end{pmatrix}.
\]

The Pauli matrices satisfy \(\sigma_z^2=\sigma_x^2=1\) and \(\sigma_z\sigma_x+\sigma_x\sigma_z=0\). The cross terms in the square therefore cancel, and

\[
H^2=\tfrac14\left(\Delta^2+\Delta_0^2\right)\mathbf 1 .
\]

Each eigenvalue squares to this number. Since the trace of \(H\) is zero, the two eigenvalues have opposite signs. They are \(\pm E/2\) with

\[
E=\sqrt{\Delta^2+\Delta_0^2}.
\]

The equilibrium energy and heat capacity of one TLS thus depend on \(\Delta\) and \(\Delta_0\) through \(E\) alone. The separate values return in the second half, where they decide how fast a TLS relaxes.

With Boltzmann weights \(e^{+E/2k_BT}\) for the lower level and \(e^{-E/2k_BT}\) for the upper, the mean energy is

\[
u=\frac{-\frac E2e^{E/2k_BT}+\frac E2e^{-E/2k_BT}}{e^{E/2k_BT}+e^{-E/2k_BT}}
=-\frac E2\tanh\frac{E}{2k_BT}.
\]

To differentiate, use \(d\tanh y/dy=1/\cosh^2y\) with \(y=E/2k_BT\), for which \(dy/dT=-E/(2k_BT^2)\). The two minus signs cancel:

\[
c=\frac{du}{dT}=\frac{E^2}{4k_BT^2}\,\frac{1}{\cosh^2(E/2k_BT)} .
\]

Introduce \(x=E/k_BT\). Then \(E^2/(4k_BT^2)=k_Bx^2/4\), and since \(4\cosh^2(x/2)=e^x+2+e^{-x}=(e^x+1)^2/e^x\),

\[
c=k_B\,w(x),\qquad w(x)=\frac{x^2}{4\cosh^2(x/2)}=\frac{x^2e^x}{(e^x+1)^2}.
\]

This was tested by diagonalizing \(H\) numerically for \(\Delta=0.7\), \(\Delta_0=1.1\) at \(k_BT=0.3\), 0.8 and 2.0, all in one arbitrary energy unit. The finite-difference derivative of the mean energy agreed with \(w\) to within \(10^{-6}\).

The limits have a direct meaning. For \(x\ll1\), \(w\approx x^2/4\): both levels are almost equally filled already, and a little more heat changes little. For \(x\gg1\), \(w\approx x^2e^{-x}\): the upper level is almost never reached. Between these limits there is one maximum. Setting the derivative of \(\ln w=2\ln x-2\ln\cosh(x/2)-\ln4\) to zero gives

\[
\frac2x-\tanh\frac x2=0,\qquad\text{or}\qquad x\tanh\frac x2=2 .
\]

The left side of the last equation rises steadily from zero, so there is a single root. It lies at \(x=2.3994\), where \(w=0.4392\). A TLS responds best when its splitting is about 2.4 times \(k_BT\), and it then contributes 0.44 \(k_B\).

### The sum over splittings

Independent systems add. With the uniform density,

\[
C=\int_0^{E_{\max}}n_0\,k_B\,w\!\left(\frac{E}{k_BT}\right)dE .
\]

Change the variable to \(x\), so that \(dE=k_BT\,dx\):

\[
C=n_0k_B^2T\int_0^{E_{\max}/k_BT}w(x)\,dx .
\]

For \(k_BT\ll E_{\max}\) the upper limit may be moved to infinity; the error is found below. What remains is a pure number times \(n_0k_B^2T\). The temperature has entered through \(dE=k_BT\,dx\) alone: the factor \(T\) is the width of the band of splittings that are thermally active. One TLS by itself has a peaked heat capacity, and the straight line appears because, as \(T\) changes, different members of the population take over the same role.

The same change of variable shows what a nonuniform density would do. If \(n(E)=A E^s\) with constants \(A\) and \(s>-1\), then \(n(xk_BT)=A(k_BT)^sx^s\), and \(C\propto T^{1+s}\). A linear law requires \(s=0\).

### The integral

Let \(f(x)=1/(e^x+1)\), the probability that the upper level is occupied. Its derivative is \(f'=-e^x/(e^x+1)^2\), so \(w=-x^2f'\). Integration by parts gives

\[
\int_0^\infty w\,dx=\left[-x^2f\right]_0^\infty+2\int_0^\infty x f\,dx=2\int_0^\infty\frac{x\,dx}{e^x+1}.
\]

The bracket vanishes at the lower end because of \(x^2\) and at the upper end because of the exponential in \(f\). For \(x>0\) the geometric series gives

\[
\frac1{e^x+1}=\frac{e^{-x}}{1+e^{-x}}=\sum_{k=1}^\infty(-1)^{k+1}e^{-kx},
\qquad \int_0^\infty xe^{-kx}dx=\frac1{k^2}.
\]

Summation and integration may be exchanged because the sum of the absolute values, \(\sum1/k^2\), converges. Hence

\[
\int_0^\infty w\,dx=2\sum_{k=1}^\infty\frac{(-1)^{k+1}}{k^2}.
\]

The sum follows from the Fourier series of the function \(g(y)=y\) on \((-\pi,\pi)\). This function is odd, so it has sine terms only, with coefficients

\[
b_k=\frac2\pi\int_0^\pi y\sin ky\,dy
=\frac2\pi\left[-\frac{y\cos ky}{k}\right]_0^\pi+\frac{2}{\pi k}\int_0^\pi\cos ky\,dy
=\frac{2(-1)^{k+1}}{k}.
\]

The last integral vanishes because \(\sin k\pi=0\). Parseval's theorem equates \((1/\pi)\int_{-\pi}^{\pi}y^2dy=2\pi^2/3\) with \(\sum b_k^2=4\sum1/k^2\). Therefore

\[
\sum_{k=1}^\infty\frac1{k^2}=\frac{\pi^2}{6}.
\]

In the alternating sum the even terms carry a minus sign. It equals the full sum minus twice the even terms, and the even terms add up to \(\sum1/(2m)^2=\frac14\cdot\frac{\pi^2}6\). So

\[
\sum_{k=1}^\infty\frac{(-1)^{k+1}}{k^2}=\frac{\pi^2}6\left(1-\frac24\right)=\frac{\pi^2}{12},
\qquad \int_0^\infty w\,dx=\frac{\pi^2}{6}.
\]

Direct quadrature of \(w\) gives 1.64493407, equal to \(\pi^2/6\) in all printed digits. The result is

\[
\boxed{\,C=\frac{\pi^2}{6}\,n_0k_B^2T\,}
\]

### The same number from the entropy

Measure the energy of one TLS from its lower level. Its partition function is \(1+e^{-x}\), its mean energy is \(Ef\), and its entropy is

\[
s=k_B\ln(1+e^{-x})+\frac{Ef}{T}=k_B\left[\ln(1+e^{-x})+xf(x)\right].
\]

The second term integrates to \(\int xf\,dx=\pi^2/12\), as just shown. The first is integrated by parts:

\[
\int_0^\infty\ln(1+e^{-x})dx=\left[x\ln(1+e^{-x})\right]_0^\infty+\int_0^\infty\frac{x\,e^{-x}}{1+e^{-x}}dx=\frac{\pi^2}{12},
\]

because the bracket vanishes at both ends and the last integrand is \(xf\). The entropy per volume is therefore \(S=(\pi^2/6)n_0k_B^2T\), equal to \(C\). Thermodynamics demands this: \(C=T\,dS/dT\), and for \(S\) proportional to \(T\) the right side is \(S\) itself.

The excited population gives another view. Since \(\int_0^\infty f\,dx=\left[-\ln(1+e^{-x})\right]_0^\infty=\ln2\), the number of excited TLS per volume is \(n_0k_BT\ln2\). The thermal energy is \(n_0(k_BT)^2\int xf\,dx=(\pi^2/12)n_0(k_BT)^2\). The mean energy per excited TLS is the ratio, \((\pi^2/12)/\ln2\approx1.19\) times \(k_BT\).

### Where the band of splittings ends

If the density stops at \(E_{\max}\), the integral loses the part above \(x_m=E_{\max}/k_BT\). There \(w=x^2e^{-x}/(1+e^{-x})^2\), which lies between \(x^2e^{-x}(1-2e^{-x})\) and \(x^2e^{-x}\). Two integrations by parts give

\[
\int_{x_m}^\infty w\,dx\approx\int_{x_m}^\infty x^2e^{-x}dx=(x_m^2+2x_m+2)e^{-x_m},
\]

too large by a fraction of at most \(2e^{-x_m}\) of itself. If instead there are no TLS below a smallest splitting \(x_0k_BT\) with \(x_0\ll1\), the loss is

\[
\int_0^{x_0}w\,dx\approx\int_0^{x_0}\frac{x^2}{4}dx=\frac{x_0^3}{12}.
\]

For \(x_0=0.1\) this is \(8\times10^{-5}\), to be compared with 1.645. The law is insensitive to a small gap at the bottom. It does fail once \(k_BT\) falls well below the gap, where \(C\) dies off exponentially.

In the opposite regime, \(k_BT\gg E_{\max}\), the form \(w\approx x^2/4\) holds over the whole band, and

\[
C\approx n_0k_B\int_0^{E_{\max}}\frac{E^2}{4(k_BT)^2}dE=\frac{n_0E_{\max}^3}{12\,k_BT^2}.
\]

All TLS are then nearly saturated, and the heat capacity decreases on heating.

### The numbers at 0.1 K

The example takes \(n_0=10^{21}\) eV⁻¹ cm⁻³, or one TLS per eV per nm³, as a rough typical value for vitreous silica. At 0.1 K, \(k_BT=8.617\) μeV, and the most effective splitting is \(2.3994\times8.617=20.68\) μeV. The number of TLS in a band of width \(k_BT\) is

\[
n_0k_BT=10^{21}\times8.617\times10^{-6}\ \text{cm}^{-3}=8.62\times10^{15}\ \text{cm}^{-3}.
\]

A mass density of 2.2 g/cm³ corresponds to \(2.205\times10^{22}\) SiO\(_2\) units per cm³, and division gives 0.39 TLS per million units in such a band. Below \(10\,k_BT\) there are ten times as many, the 3.9 per million quoted at the start. By the cutoff formula with \(x_m=10\), the TLS above that splitting supply only 0.3 % of the heat capacity. The total heat capacity is \(\pi^2/6\) times \(n_0k_BT\) times \(k_B\):

\[
C=1.645\times8.617\times10^{15}\times1.381\times10^{-23}\ \frac{\text J}{\text{cm}^3\,\text K}
=0.196\ \frac{\mu\text J}{\text{cm}^3\,\text K}.
\]

Divided by \(T\), this is a coefficient of 1.957 μJ/(cm³ K²).

With an assumed top at \(E_{\max}=1\) meV, \(x_m\) is 116 at 0.1 K and the loss is negligible. At 1 K, \(x_m=11.6\) and the loss is 0.09 % of the full value. At 2 K, \(x_m=5.8\) and it is already 8.7 %. The exponential makes the failure sudden.

## Second half: what a glass adds to the law

### Symbols and results carried over

A two-level system (TLS) has asymmetry \(\Delta\), tunnelling energy \(\Delta_0\) and splitting \(E=\sqrt{\Delta^2+\Delta_0^2}\). With \(x=E/k_BT\), it contributes \(k_Bw(x)\) to the heat capacity, where \(w=x^2e^x/(e^x+1)^2\) and \(\int_0^\infty w\,dx=\pi^2/6\). A constant density \(n_0\) per volume and per splitting gives \(C=aT\) with \(a=(\pi^2/6)n_0k_B^2\). The example has \(n_0=10^{21}\) eV⁻¹ cm⁻³ and \(a=1.957\) μJ/(cm³ K²). At 0.1 K, \(k_BT=8.617\) μeV and \(n_0k_BT=8.62\times10^{15}\) cm⁻³.

### The phonon background

At wavelengths much longer than the atomic spacing, a glass carries sound like any elastic solid: one longitudinal branch with speed \(v_l\) and two transverse branches with speed \(v_t\). The Debye treatment counts these waves. In a box of volume \(V\) the allowed wavevectors have density \(V/(2\pi)^3\). A shell of radius \(q=\omega/v\) has volume \(4\pi q^2dq\), so one branch has, per unit volume,

\[
\frac{4\pi q^2dq}{(2\pi)^3}=\frac{\omega^2\,d\omega}{2\pi^2v^3}
\]

modes between \(\omega\) and \(\omega+d\omega\). A mode has mean thermal energy \(\hbar\omega/(e^x-1)\), now with \(x=\hbar\omega/k_BT\). Its temperature derivative is \(k_Bx^2e^x/(e^x-1)^2\). With \(\omega=xk_BT/\hbar\), one branch contributes

\[
C_1=\frac{k_B}{2\pi^2v^3}\left(\frac{k_BT}{\hbar}\right)^3\int_0^\infty\frac{x^4e^x}{(e^x-1)^2}dx .
\]

The upper limit is infinite because at low temperature the integrand has died off long before the atomic spacing matters. Since \(e^x/(e^x-1)^2\) is minus the derivative of \(1/(e^x-1)\), integration by parts and the geometric series give

\[
\int_0^\infty\frac{x^4e^x}{(e^x-1)^2}dx=4\int_0^\infty\frac{x^3}{e^x-1}dx=4\sum_{k=1}^\infty\frac{3!}{k^4}=24\sum_{k=1}^\infty\frac1{k^4}.
\]

The last sum follows from Parseval's theorem for \(y^2\) on \((-\pi,\pi)\). Its mean value is \(\pi^2/3\). Its cosine coefficients, after one integration by parts, are

\[
a_k=\frac2\pi\int_0^\pi y^2\cos ky\,dy=-\frac4{\pi k}\int_0^\pi y\sin ky\,dy=\frac{4(-1)^k}{k^2}.
\]

Parseval's theorem then reads \(2\pi^4/5=2(\pi^2/3)^2+16\sum1/k^4\). Hence \(\sum1/k^4=\pi^4/90\), and the integral is \(4\pi^4/15\). Adding the three branches,

\[
C_{\rm ph}=bT^3,\qquad b=\frac{2\pi^2}{15}\,\frac{k_B^4}{\hbar^3}\left(\frac1{v_l^3}+\frac2{v_t^3}\right).
\]

The factor \(2\pi^2/15\) was tested by summing explicitly over the plane waves of one branch in a periodic box. With \(\hbar=k_B=v=1\), side \(2\pi\) and \(T=3\), the sum agreed with the formula to within two parts in ten thousand.

For the rough speeds \(v_l=5.8\) km/s and \(v_t=3.8\) km/s, \(b=1.695\) μJ/(cm³ K⁴). At 0.1 K the phonons add \(1.695\times10^{-3}\) μJ/(cm³ K), which is 0.87 % of the TLS term. The two terms are equal when \(aT=bT^3\), at

\[
T_\times=\sqrt{a/b}=\sqrt{1.957/1.695}\ \text K=1.07\ \text K .
\]

Below \(T_\times\) the TLS dominate in this model, and above it the phonons do.

The difference can be put as a heating experiment. Deposit 0.01 μJ in 1 cm³ of the glass at 0.1 K. With the TLS alone, \(\frac a2(T^2-T_0^2)=0.01\) μJ/cm³, so \(T^2=0.0100+0.0102\) K² and the final temperature is 0.142 K. With the phonons alone, \(\frac b4(T^4-T_0^4)=0.01\) μJ/cm³, so \(T^4=0.0001+0.0236\) K⁴ and the final temperature is 0.39 K.

A constant density of independent, fully equilibrated two-level systems gives a heat capacity linear in \(T\), which in the example exceeds the phonon term below about 1.07 K. What remains is to see how slow relaxation and interactions between the systems affect this law, and how it compares with real vitreous silica.
